Convergence of predictor-corrector Schrödinger-Poisson iteration and density mixing in inversion layers

**Result**

For an electron inversion layer in equilibrium, treated in the Hartree approximation, let K be the Poisson operator including the hole response, X the full linear response of the electrons, and D the diagonal response obtained when the wavefunctions are frozen. Near the self-consistent potential, the error δ of the undamped predictor-corrector iteration obeys

δₖ₊₁ = (K + D)⁻¹ (D − X) δₖ, with all eigenvalues between −1 and 1.

The iteration is therefore locally convergent at every bias and every positive temperature. Density mixing with weight α multiplies its error modes by 1 − α(1 + κᵢ), where Xv = κᵢKv. Near the solution its error decays geometrically if and only if

0 < α < 2/(1 + κ),

with κ the largest κᵢ. In strong inversion the quantum capacitance makes κ large. In the example below κ = 10.6: the best mixing rate is 0.84 per iteration, against 0.13 for predictor-corrector.

**Model and discretization**

Electrons move freely in the plane and are confined along the depth z, with a hard wall at the oxide. Each valley ladder has a confinement mass m and a two-dimensional density of states g, including spin and valleys. Bands are parabolic, acceptors are fully ionized and holes follow Boltzmann statistics. Energies are in eV and potentials in V, so a potential φ lowers an electron energy by the same number. The Fermi energy is zero, φ vanishes in the bulk, and V is the gate voltage measured from flat band.

Silicon is divided into cells of width aᵢ around nodes separated by hᵢ. With c_ij = √aᵢ ψⱼ(zᵢ), the Schrödinger matrix is symmetric:

H_ii = (tᵢ₋₁ + tᵢ)/aᵢ + E_c − φᵢ,
H_i,i+1 = −tᵢ/√(aᵢaᵢ₊₁), tᵢ = ħ²/(2m hᵢ).

Here E_c is the bulk conduction-band edge. Integrating the Fermi function f over a subband gives its occupation

F(E) = g kT ln(1 + e^(−E/kT)), −F′(E) = g f(E),

and the electron number per area in cell i is

qᵢ = Σⱼ F(Eⱼ) c_ij²,

with a further sum over ladders understood throughout. Integrating Poisson's equation over the cells, with s = e/ε₀, gives

R(φ) = Aφ − c_ox V e₀ + s[q + aN_A − aN_A e^(−φ/kT)] = 0.

The vector e₀ selects the interface node. The oxide enters through c_ox = 3.9/EOT, where EOT is the equivalent oxide thickness; multiplying by ε₀ gives the capacitance C_ox. No field leaves the back of the domain. For any vector v,

vᵀAv = c_ox v₀² + Σᵢ (ε_Si/hᵢ)(vᵢ₊₁ − vᵢ)² > 0 unless v = 0.

Differentiating the hole term adds the positive diagonal s aᵢN_A e^(−φᵢ/kT)/kT. The sum K is thus positive definite.

**The two algorithms**

One predictor-corrector iteration consists of:

1. Diagonalize H in the current potential φₖ.
2. Freeze its levels and vectors, and let the density follow a change of potential locally:

 q̃ᵢ(φ) = Σⱼ F(Eⱼ − φᵢ + φₖ,ᵢ) c_ij².

3. Solve Poisson's equation with q̃(φ) in place of q, and call the solution φₖ₊₁.
4. Stop if the potential change is small enough; otherwise return to 1.

Step 3 is a nonlinear problem, solved by Newton's method. Its Jacobian is a positive definite matrix plus a non-negative diagonal, so the problem has a unique solution. Along the Newton direction the squared residual norm starts to fall at the rate −2‖R‖². Halving a step that would raise the norm therefore yields an acceptable one. At a fixed point φₖ₊₁ = φₖ, the shift vanishes and q̃ equals the true density, so freezing the states leaves no error in the final answer.

Density mixing solves Poisson's equation for a given q, diagonalizes H in the resulting potential to get q_out, and sets q ← (1 − α)q + αq_out. Both methods need one Schrödinger solution per iteration.

**Exact response of the electrons**

Change φ by a small v. The perturbation of H is −v, with matrix elements −v_jl, where v_jl = Σₖ c_kj vₖ c_kl. First-order perturbation theory gives

δEⱼ = −v_jj, δc_ij = −Σ_{l≠j} v_lj c_il/(Eⱼ − E_l).

The charge changes through the occupations and through the wavefunctions:

δqᵢ = Σⱼ [−F′(Eⱼ)] v_jj c_ij² − 2 Σ_{j≠l} Fⱼ v_jl c_ij c_il/(Eⱼ − E_l).

In the second sum, take the average of the expression and its copy with j and l exchanged. The denominator changes sign, so 2Fⱼ becomes Fⱼ − F_l. Hence

s δqᵢ = Σₖ X_ik vₖ, X_ik = s Σ_jl w_jl c_ij c_il c_kj c_kl,
w_jl = −(Fⱼ − F_l)/(Eⱼ − E_l), w_jj = −F′(Eⱼ).

The frozen-state density instead responds through the diagonal matrix

D_ii = s Σⱼ w_jj c_ij².

For a uniform shift, v_jl = δ_jl, and X applied to it gives the same vector as D. The predictor is then exact even for a finite shift, because the wavefunctions do not change. It errs when the field changes: for a small uniform tilt of the potential that is zero at the interface, at 2.0 V, the summed absolute error is 0.115 of the summed absolute density change.

**Proof of local convergence**

Write φₖ = φ* + δₖ around the solution φ*. To first order the frozen states contribute Xδₖ, and the local shift contributes D(δₖ₊₁ − δₖ). Poisson's equation becomes

Kδₖ₊₁ + Xδₖ + D(δₖ₊₁ − δₖ) = 0,

which rearranges to the error map stated at the start. Since K + D and D − X are symmetric and K + D is positive definite, the eigenvalues λ are real:

λ = vᵀ(D − X)v / vᵀ(K + D)v.

Two quadratic forms are needed. The first follows from the definition of X:

vᵀXv = s Σ_jl w_jl v_jl².

For the second, completeness of the eigenvectors gives Σᵢ vᵢ²c_ij² = Σ_l v_jl². Inserting this and averaging over the exchange of j and l,

vᵀDv = s Σ_jl ½(w_jj + w_ll) v_jl².

Because −F′ = gf, the weight w_jl is the mean of gf between Eⱼ and E_l. It is positive and no larger than the value at the lower level, hence smaller than w_jj + w_ll. Therefore

0 ≤ vᵀXv ≤ 2vᵀDv.

The distances of λ from the two limits are

1 − λ = vᵀ(K + X)v / vᵀ(K + D)v > 0,
1 + λ = vᵀ(K + 2D − X)v / vᵀ(K + D)v > 0,

which proves the bound.

The inequality X ≥ 0 holds at any potential, not just at the solution. The Jacobian K + X of the full problem is thus positive definite everywhere. If two solutions differed by u, integrating the Jacobian between them would give uᵀ(R₁ − R₂) > 0, although both residuals vanish. The self-consistent solution is therefore unique in this model.

**When the error does not alternate in sign**

A sharper statement holds if the two lowest levels of each ladder satisfy E₀ + E₁ ≥ 0, measured from the Fermi energy. Every pair a = Eⱼ < b = E_l then has b ≥ |a|. Compare the trapezoidal and true integrals of f:

G(b) = ½(b − a)[f(a) + f(b)] − ∫ₐᵇ f dE.

At b = |a| this is zero: trivially for a ≥ 0, and through f(−E) = 1 − f(E) for a < 0. Its derivative is

G′(b) = ½{f(a) − f(b) − (b − a)|f′(b)|}.

The difference f(a) − f(b) is the integral of |f′| from a to b. On that interval |E| ≤ b, and |f′| is even and falls with |E|, so the integral is at least (b − a)|f′(b)|. Thus G ≥ 0, which means w_jl ≤ ½(w_jj + w_ll) and D − X ≥ 0. All λ then lie in [0, 1).

At higher degeneracy this condition can fail, and negative eigenvalues are then not excluded, but the bound λ > −1 remains. The proof does not cover an added exchange-correlation potential, nonequilibrium occupations that rise with energy, or a distant starting potential.

**Mixing and quantum capacitance**

Let η = s(q − q*) be the scaled error of the input density. Poisson's equation gives Kδ = −η, and the output density has the error Xδ. One mixing step is therefore

η′ = (1 − α)η − αXK⁻¹η.

For η = Kv with Xv = κᵢKv this becomes η′ = [1 − α(1 + κᵢ)]η. Since κᵢ ≥ 0, the stiffest mode sets the limit 2/(1 + κ). Modes with κᵢ near zero decay by 1 − α. The best α gives the two extremes equal magnitude:

1 − α = α(1 + κ) − 1, so α = 2/(2 + κ), with rate κ/(2 + κ).

To see what sets κ, use the variational property κ ≥ vᵀXv/vᵀKv. Choose v equal to one across the inversion layer and falling to zero through the depletion region. Its numerator is close to

ε₀ vᵀXv ≈ C_q = e² Σⱼ g f(Eⱼ),

the quantum capacitance, with energies here in joules. Its denominator is the capacitance to the gate plus that to the bulk. Apart from the tail of the layer,

κ ≥ C_q/(C_ox + C_dep).

A small potential error produces a charge error proportional to C_q, which Poisson's equation returns as a potential error about κ times larger and of opposite sign. Predictor-corrector removes this feedback because D − X annihilates a uniform shift. What remains is the distortion of wavefunctions by field errors.

In weak inversion f is exponential, so C_q = e²N_s/kT, with N_s the sheet density. This is small and mixing with α = 1 is nearly ideal. At low temperature with one occupied subband, C_q saturates at e²g. With C_q and C_dep held fixed, a thinner EOT lowers the bound on κ, because the gate then holds the potential more firmly.

**Worked example**

The stack has 0.5 nm SiO₂ (permittivity 3.9) and 2.0 nm HfO₂ (20) on p-type Si(100) at 300 K, with N_A = 10¹⁸ cm⁻³. These are rough typical values. The equivalent thickness is

EOT = 0.5 + 2.0 × 3.9/20 = 0.89 nm, so C_ox = 3.88 μF/cm².

The twofold ladder has confinement and in-plane masses 0.916 and 0.19, and the fourfold ladder 0.19 and 0.417, in electron masses. The silicon domain is 70 nm deep, with 180 mesh intervals that widen away from the interface. States above 1.1 eV are left out of the density; their Boltzmann factor is below e⁻⁴².

At V = 2.0 V the sheet density is 1.15×10¹³ cm⁻². The levels are E₀ = −0.058 eV and E₁ = 0.067 eV in the twofold ladder, and E₀′ = 0.063 eV in the fourfold one. A fully occupied subband contributes e²g = 25.4 or 111.7 μF/cm² in the respective ladders, so these three levels give

C_q ≈ 25.4(0.904 + 0.071) + 111.7 × 0.082 ≈ 34 μF/cm²,

in agreement with the full sum, 34.0. The fourfold ladder matters despite its small occupation factor because its density of states is large.

The depletion charge 3.81×10¹² cm⁻² corresponds to a depth of 38.1 nm. Holding the trial potential at one down to 6 nm leaves 32.1 nm for its fall, so C_dep = 0.32 μF/cm² and

κ ≥ 34.0/(3.88 + 0.32) = 8.1.

The computed value is 10.6. The trial potential is not the optimum, because it is flat up to the interface. No electrons sit at the interface node, so (Xv)₀ = 0 and the true mode obeys (Kv)₀ = 0. This requires v₁ > v₀: the mode is lower at the interface than inside the layer, which reduces its coupling to the gate. The mixing limits are

α < 2/11.59 = 0.173, best α = 2/12.59 = 0.159, rate 10.59/12.59 = 0.841.

At 1.0 V, by contrast, κ is 2×10⁻⁴ and the limit is α < 2.00. At 1.5 V they are 5.1 and 0.33. The difficulty with mixing thus arrives with the inversion charge.

The largest predictor-corrector eigenvalue is 6×10⁻⁶, 0.089 and 0.126 at the three biases. No negative eigenvalue appears beyond rounding. At 2.0 V this follows from the condition above: E₀ + E₁ = +0.009 eV, and all levels of the fourfold ladder are positive.

**Observed convergence**

The table counts Schrödinger solutions needed to bring the potential within 1 μV of the converged one at V = 2.0 V. Each column uses one starting potential for all methods.

| Method | from 1.95 V | from 1.0 V |
|---|---:|---:|
| predictor-corrector | 4 | 6 |
| mixing, α = 0.159 | 58 | 88 |
| mixing, α = 0.1 | not run | 138 |

From the 1.0 V start, successive predictor-corrector errors are 14, 1.1, 0.13 and 0.015 mV. Later ratios are about 0.12, close to the largest eigenvalue. Reducing 14 mV to 1 μV at the rate 0.126 takes ln(14000)/2.07 = 4.6 further iterations, hence five, for a total of six.

Mixing behaves differently far from the solution. Its error is 0.61 V at first, rises to 1.3 V, and is still 1.1 V after ten solutions. The first potential, computed almost without inversion charge, produces roughly a hundred times too many electrons. Even after mixing, this charge makes the next potentials so repulsive that they hold almost no electrons, and the excess decays only through the factor 1 − α per step. The linear rate applies later: from 4.7 mV at solution 40, reaching 1 μV should take ln(4700)/0.173 = 49 more, and it takes 48.

Two tests act on the algorithms themselves. Error modes with a peak amplitude of 0.1 mV were passed through each actual iteration with both signs. Half the difference of the two results, in which the quadratic part cancels, reproduced the predicted factors within 0.2%. Separately, the converged density was raised by 0.1% and mixed 25 times. At 0.9 of the limiting α the stiffest mode is multiplied by −0.8 per step, while modes with κᵢ near zero are multiplied by 0.845. The error fell to 0.0039 of its initial value. This is close to 0.8²⁵ = 0.0038 and well below 0.845²⁵ = 0.015, consistent with a starting error made up mostly of the stiffest mode. At 1.1 of the limit it grew 49-fold. Linear theory predicts 1.2²⁵ = 95 for that mode. The added charge gives an initial error of about 0.001eN_s/(C_ox + C_dep) = 0.4 mV at the interface, and somewhat more inside the layer. Growth by 95 would bring it to 40 mV or more, which exceeds kT/e = 26 mV and lies outside the linear regime.

These counts are not running times: the inner Newton steps differ and were not timed.

**Stopping error and mesh error**

The last change of potential is not the error. If d = φₖ₊₁ − φₖ, a mode with factor μ has d = (μ − 1)δₖ, so the remaining error is

δₖ₊₁ = μd/(μ − 1).

For predictor-corrector at 2.0 V the ratio |μ/(1 − μ)| is at most 0.126/0.874 = 0.14, and the last change overestimates the error. For mixing at the best α it reaches 0.841/0.159 = 5.3, and at α = 0.1 it reaches 0.9/0.1 = 9. A stopping threshold based on change must be tightened accordingly. These ratios hold mode by mode, or in the norm in which the iteration matrix is symmetric.

A uniform potential error of 1 μV changes N_s by C_q × 1 μV/e = 2.1×10⁸ cm⁻², or 1.9×10⁻⁵ of its value. Doubling the number of mesh intervals changes N_s by 4.7×10⁻⁵. If the error is second order in cell size, as the scheme suggests, the coarse-mesh error is 4/3 of this, about 6×10⁻⁵. Iterating far below 1 μV therefore does not improve the sheet density on this mesh.

The gate capacitance tests the complete response. Differentiating Poisson's equation with respect to V gives

(K + X) dφ/dV = c_ox e₀, C = C_ox(1 − dφ₀/dV).

This yields 2.737 μF/cm², and so does the difference between solutions at 1.99 and 2.01 V. Removing C_ox in series leaves 9.3 μF/cm² on the silicon side. This is far below C_q because the added charge lies inside the silicon, so much of the change in interface potential drops before it reaches the layer.

**Relation to real gate stacks**

With a gate metal aligned to the silicon conduction band, flat band lies near −1.03 V, so V = 2.0 V means a gate voltage near 1 V. The EOT is typical of high-k transistors; fins and nanosheets with light doping and several gates need a different geometry. The SiO₂ field of 7.1 MV/cm is high, not far below a rough breakdown scale of 10 MV/cm. A tunnelling estimate gives 60 A/cm², uncertain by orders of magnitude because the barriers enter exponentially. The corresponding escape rate, 3×10⁷ s⁻¹, is far below a rough scattering rate of 10¹³ s⁻¹, which supports the equilibrium occupations.

The hard wall is the more serious assumption. First-order estimates of penetration into the oxide lower E₀ by 14 meV and E₀′ by 42 meV, so their separation shrinks by 28 meV. With E₀ held fixed, this raises the fourfold occupation factor from 0.08 to 0.21 and C_q by about 14 μF/cm². Self-consistent screening would reduce that increase, but κ = 10.6 should be read as a model value uncertain by tens of percent. Local exchange, about −42 meV at the peak density if all electrons are assigned to the twofold ladder, is equally relevant to the levels and lies outside the convergence proof. The image potential at the centroid would be 12 meV for a thick SiO₂ layer, but the nearby HfO₂ and metal gate act against it and can reverse its sign. Nonparabolicity raises the density of states at the Fermi energy by 6% if only the in-plane energy is counted, and by more once the confinement energy is included. With the band gap held fixed, heating to 360 K raises N_s by 5% at the same V. At a fixed gate voltage the rise is smaller, because the flat-band voltage also shifts. The remaining values are in the numerical output.

Calculated quantities

```
EOT 0.890 nm, C_ox 3.880 uF/cm2
bulk Ec-EF 1.0348 eV, kT 0.02585 eV
V=1.0 V: Ns 1.067e+08 cm^-2, Cq 0.000661 uF/cm2
  kappa_max 0.0002152, mixing limit alpha 1.9996
  best mixing alpha 0.9999, rate 0.0001
  PC eigenvalues: min 0.000e+00, max 6.351e-06
V=1.5 V: Ns 3.336e+12 cm^-2, Cq 15.9 uF/cm2
  kappa_max 5.06, mixing limit alpha 0.3300
  best mixing alpha 0.2833, rate 0.7167
  PC eigenvalues: min -6.519e-16, max 8.934e-02
V=2.0 V: Ns 1.147e+13 cm^-2, Cq 34.02 uF/cm2
  kappa_max 10.59, mixing limit alpha 0.1726
  best mixing alpha 0.1589, rate 0.8411
  PC eigenvalues: min -2.823e-16, max 1.264e-01
predictor error for a tilt: 0.115 of the density change
25 mixing steps, error growth: 3.895e-03 at 0.9 limit, 4.910e+01 at 1.1 limit
C_dep 0.323 uF/cm2, Cq/(C_ox+C_dep) 8.094
gate capacitance 2.7370 (response), 2.7370 (bias change) uF/cm2
silicon-side capacitance 9.291 uF/cm2
Schrodinger solutions to reach 1 uV at V=2.0 V:
  PC from 1.95 V: 4; from 1.0 V: 6
  mixing, best alpha, from 1.95 V: 58
  mixing, best alpha, from 1.0 V: 88
  mixing, alpha 0.1, from 1.0 V: 138
PC errors from 1.0 V (V): 1.4e-02 1.1e-03 1.3e-04 1.5e-05 1.8e-06 2.2e-07 2.6e-08 3.2e-09
mixing errors, best alpha, from 1.0 V, solutions 1,2,5,10,20,40 (V):
  6.1e-01 1.3e+00 1.2e+00 1.1e+00 2.4e-01 4.7e-03
surface potential 1.3689 V, centroid 1.240 nm
E0 -0.0580, E1 0.0666, E0' 0.0626 eV (EF=0)
depletion charge 3.811e+12 cm^-2; mesh change of Ns 4.7e-05
oxide fields: SiO2 7.09, HfO2 1.38 MV/cm
wall penetration lowers E0 by about 13.9 meV
wall penetration lowers E0' by about 41.8 meV
WKB escape rate 3.3e+07 1/s, leakage 6.1e+01 A/cm2
local exchange at peak density -42.3 meV
image potential at centroid 12.4 meV
nonparabolic DOS change at EF, 0.5/eV: 5.8 %
Ns change from 300 K to 360 K: 5.27 %
```
